\section*{Silica growth beneath a high-k film with fixed oxygen resistance}

\section{The physical situation}

A gate stack is annealed in oxygen. Between the high-k film and the silicon there is already a thin layer of silica. Oxygen that crosses both layers reaches the silicon and makes more silica, so the interlayer thickens while the high-k film keeps its thickness. The added silica lowers the capacitance of the stack, and one wants to know how its thickness depends on time, temperature and the film above it.

On bare silicon the oxidant meets two obstacles in series: diffusion through the growing silica and the reaction at the silicon surface. The film adds a third, which does not grow. The questions are where this fixed resistance enters the growth law, and when it may be called fixed.

\section{Model and conventions}

The problem is one-dimensional. The film has constant thickness $L$ and the silica has thickness $x(t)$, with $x(0)=x_0$. The coordinate $z$ is fixed in the silica, with $z=0$ at the film and $z=x$ at the silicon. New silica forms at $z=x$. The film and the older silica move outward together to make room for it, so there is no flow of silica relative to $z$.

The oxidant is neutral, dilute, molecular O$_2$. Its diffusivities $D_s$ in silica and $D_f$ in the film are constant. The film surface is in equilibrium with the gas, and the film/silica interface is in local equilibrium. The film neither reacts, crystallises nor forms a silicate. Fluxes count O$_2$ molecules and are positive towards the silicon.

The algebra is in atomic units, with temperature $T$ measured as an energy, so that Boltzmann's constant is one. Numerical values are in eV, angstrom and seconds.

\section{Thermodynamics of the interfaces}

In a dilute solution the chemical potential of O$_2$ is
\begin{equation}
\mu=\mu^0+T\ln C ,
\end{equation}
where $C$ is the number of molecules per unit volume and $\mu^0$ depends on the host. The flux is driven by the gradient of $\mu$. Inside one layer $\mu^0$ is constant, hence
\begin{equation}
J=-\frac{DC}{T}\frac{d\mu}{dz}
 =-\frac{DC}{T}\,\frac{T}{C}\frac{dC}{dz}
 =-D\frac{dC}{dz}.
\end{equation}
This is Fick's law. At the film/silica interface it is $\mu$, not $C$, that is continuous:
\begin{equation}
\mu_f^0+T\ln C_f=\mu_s^0+T\ln C_s
\;\Rightarrow\;
K\equiv\frac{C_s}{C_f}=e^{(\mu_f^0-\mu_s^0)/T}.
\label{eq:K}
\end{equation}
A film that dissolves little oxygen has a large $K$.

Two reference concentrations, both referring to silica, fix the driving force. $C^*$ is the concentration silica would have in equilibrium with the gas, and $C_e$ the one it has in equilibrium with silicon and silica together. The first obeys $\mu_s^0+T\ln C^*=\mu_{\rm gas}$. The second follows from the reaction Si + O$_2$ $\rightleftharpoons$ SiO$_2$, which requires $\mu_s^0+T\ln C_e=\mu_{\rm SiO_2}-\mu_{\rm Si}$. Subtracting the two conditions gives
\begin{equation}
\frac{C_e}{C^*}=e^{\Delta G/T},\qquad
\Delta G=\mu_{\rm SiO_2}-\mu_{\rm Si}-\mu_{\rm gas}.
\end{equation}
Oxidation is favourable when $\Delta G<0$, that is, when $C^*>C_e$.

\section{Three resistances in series}

Let $C_1$ be the silica-side concentration at $z=0$ and $C_2$ that at $z=x$. For the moment the profiles are taken as steady; this is justified below. A steady flux is the same at every depth, so each profile is a straight line.

By \eqref{eq:K}, the film concentration is $C^*/K$ at the gas side and $C_1/K$ at the silica side. Therefore
\begin{equation}
J=\frac{D_f}{L}\left(\frac{C^*}{K}-\frac{C_1}{K}\right)
 =\frac{C^*-C_1}{R_f},\qquad R_f=\frac{KL}{D_f}.
\label{eq:film}
\end{equation}
The resistance $R_f$ contains neither $x$ nor the flux. This is the precise sense in which it is fixed.

In the silica, $J=D_s(C_1-C_2)/x$. At the silicon the forward reaction is taken as first order, $kC_2$, and the reverse reaction as a constant. The net rate must vanish at $C_2=C_e$, so the constant is $kC_e$ and $J=k(C_2-C_e)$. The three concentration drops are
\begin{equation}
C^*-C_1=JR_f,\quad C_1-C_2=J\frac{x}{D_s},\quad C_2-C_e=\frac{J}{k}.
\end{equation}
When they are added, $C_1$ and $C_2$ cancel:
\begin{equation}
J=\frac{C^*-C_e}{R_f+x/D_s+1/k}.
\label{eq:J}
\end{equation}
The flux changes sign with $C^*-C_e$. A layer-by-layer numerical solution of the diffusion problem confirmed \eqref{eq:J} on both sides of equilibrium. The growth law below is used for $C^*>C_e$; removal of silica may involve volatile products that this model omits.

\section{The growth law}

Let $N$ be the number of O$_2$ molecules bound per unit volume of new silica. Since one O$_2$ makes one SiO$_2$ unit, $N$ is also the density of SiO$_2$ units. Thickening by $dx$ binds $N\,dx$ molecules per area, so $N\,dx/dt=J$. Multiplying numerator and denominator of \eqref{eq:J} by $D_s$ gives
\begin{equation}
\frac{dx}{dt}=\frac{D_s(C^*-C_e)/N}{x+D_s/k+D_sR_f}
=\frac{B}{2(x+\ell)},
\label{eq:rate}
\end{equation}
with
\begin{equation}
B=\frac{2D_s(C^*-C_e)}{N},\quad
\ell=\ell_r+\ell_f,\quad
\ell_r=\frac{D_s}{k},\quad
\ell_f=\frac{KLD_s}{D_f}.
\end{equation}
Separate the variables and integrate from $x_0$ to $x$:
\begin{equation}
\int_{x_0}^{x}2(x'+\ell)\,dx'=Bt
\;\Rightarrow\;
(x+\ell)^2=(x_0+\ell)^2+Bt .
\label{eq:law}
\end{equation}
Expanding both squares and cancelling $\ell^2$ gives the Deal--Grove form
\begin{equation}
x^2+Ax=B(t+\tau),\quad A=2\ell,\quad
\tau=\frac{x_0^2+Ax_0}{B}.
\end{equation}
Because $x$ is positive, the root of \eqref{eq:law} is $x=\sqrt{(x_0+\ell)^2+Bt}-\ell$.

The film changes $A$ and leaves $B$ alone, because $B$ measures how resistance increases with $x$, and only silica is being added. The film acts as silica of constant thickness $\ell_f$. This length compares permeabilities, meaning products of diffusivity and solubility. A film can therefore block oxygen even if oxygen moves quickly in it, provided that it dissolves little.

\section{Why steady profiles suffice}

Some O$_2$ remains dissolved in the layers instead of reacting. To see its weight, define $\varepsilon=C^*/N$, $s=\varepsilon t$, $c=C_s/C^*$, $u=KC_f/C^*$ and $c_e=C_e/C^*$. The diffusion equations become
\begin{equation}
\varepsilon\,\partial_s u=D_f\,\partial_z^2u,\qquad
\varepsilon\,\partial_s c=D_s\,\partial_z^2c .
\end{equation}
With $c_2=c(x,s)$, the growth equation $N\,dx/dt=k(C_2-C_e)$ becomes $dx/ds=k(c_2-c_e)$. The flux arriving at the moving silicon surface must also fill the new silica with dissolved O$_2$, which takes $C_2\,dx/dt$. Dividing this balance by $C^*$ gives
\begin{equation}
-D_s\,\partial_z c\big|_{x}
=k(c_2-c_e)+c_2\,\varepsilon\frac{dx}{ds}
=k(c_2-c_e)(1+\varepsilon c_2).
\end{equation}
Every departure from the steady problem carries a factor $\varepsilon$. The initial filling of the layers takes a finite time $t$, which is of order $\varepsilon$ on the scale of $s$. At fixed values of the other parameters, the error in $x$ is thus expected to be of first order in $\varepsilon$.

A time-dependent calculation with the moving boundary tested this in dimensionless units. The law gives a thickness of 1.7311 model lengths. Started with both layers at the concentration $c_e$, the full solution lags by 0.00202 at $\varepsilon=0.004$ and by 0.00101 at $\varepsilon=0.002$: halving $\varepsilon$ halves the lag. The size of the lag, and at short times its sign, depends on how much oxygen the layers hold at the start. Linear extrapolation to $\varepsilon=0$ recovers the law to within $10^{-4}$ model lengths.

\section{Short and long times}

Write $\Delta=x-x_0$. Equation \eqref{eq:law} then reads $2(x_0+\ell)\Delta+\Delta^2=Bt$. Divide by $2(x_0+\ell)$ and use the initial rate $v_0=B/[2(x_0+\ell)]$:
\begin{equation}
v_0t=\Delta+\frac{\Delta^2}{2(x_0+\ell)} .
\label{eq:linear}
\end{equation}
Growth is nearly linear in time while $\Delta\ll 2(x_0+\ell)$. A film lengthens this regime by increasing $\ell$. Data confined to it yield $v_0$, but not $A$ and $B$ separately. A series of film thicknesses tells more, since
\begin{equation}
\frac{1}{v_0}=\frac{N}{C^*-C_e}
\left(\frac{x_0}{D_s}+\frac1k+\frac{KL}{D_f}\right)
\end{equation}
is a straight line in $L$ if $x_0$ and the material parameters stay the same. Comparing its $L$-dependent part with its intercept gives the film's resistance relative to that of the silica and the reaction together. It still does not give $A$ and $B$ separately.

At long times, expand the square root in \eqref{eq:law}:
\begin{equation}
x=\sqrt{Bt}-\ell+\frac{(x_0+\ell)^2}{2\sqrt{Bt}}+\dots
\end{equation}
For a bare sample, $\ell$ is replaced by $\ell_r$. With equal $x_0$, the difference is
\begin{equation}
x_{\rm bare}-x_{\rm film}=\ell_f-
\frac{(x_0+\ell)^2-(x_0+\ell_r)^2}{2\sqrt{Bt}}+\dots
\end{equation}
The deficit approaches $\ell_f$ from below. Both samples end with the same parabolic coefficient, and the film leaves a constant offset. In a numerical test with $\ell_f$ equal to one model length, the late deficit was 0.9999. This limit requires $Bt\gg(x_0+\ell)^2$, that is, silica much thicker than $\ell$. A thin interlayer can be far from it: in the example below the deficit after one hour is only about 2\% of $\ell_f$.

\section{Apparent activation energy}

Take $C_e=0$, fixed gas pressure and temperature-independent prefactors. Let the diffusion barriers be $Q_s$ and $Q_f$, the reaction barrier $Q_r$, and the solution energies $E_s$ and $E_f$. With $\beta=1/T$,
\begin{equation}
D_{s,f}\propto e^{-\beta Q_{s,f}},\quad k\propto e^{-\beta Q_r},\quad
C^*\propto e^{-\beta E_s},\quad K\propto e^{\beta(E_f-E_s)} .
\end{equation}
The initial rate is $v_0=C^*/(N\sum_iR_i)$, where the sum runs over $R_f=KL/D_f$, $R_s=x_0/D_s$ and $R_r=1/k$. Define the shares $w_i=R_i/\sum_jR_j$. Differentiation gives
\begin{equation}
E_{\rm app}\equiv-\frac{d\ln v_0}{d\beta}
=E_s+\sum_i w_i\frac{d\ln R_i}{d\beta}.
\end{equation}
The three logarithmic derivatives are $Q_f+E_f-E_s$, $Q_s$ and $Q_r$. Since the shares sum to one, $E_s$ can be moved inside the sum:
\begin{equation}
E_{\rm app}=w_f(Q_f+E_f)+w_s(Q_s+E_s)+w_r(Q_r+E_s).
\label{eq:E}
\end{equation}
If the film dominates, $E_s$ drops out. The rate then measures permeation through the film, and silica enters through $N$ alone. Because the shares vary with temperature, $E_{\rm app}$ is a local slope and not a constant of the stack.

\section{A worked example}

The parameters are round model values. They describe no particular high-k material, and the silica and reaction values are not fitted to silicon either: measured dry-oxidation constants extrapolated to this temperature give a larger $\ell_r$, by a factor that depends strongly on the fit, and the same film would then hold a smaller share of the resistance than found below. They are $T=0.08$ eV, $L=30$ \AA, $x_0=5$ \AA, $N=0.02$ \AA$^{-3}$, $C_e=0$ and one hour of oxidation. The barriers are $Q_s=Q_f=1.0$ eV and $Q_r=1.4$ eV; the solution energies are $E_s=0.1$ eV and $E_f=0.3$ eV. The prefactors are $10^{13}$ \AA$^2$/s for both diffusivities, $10^{13}$ \AA/s for $k$, and $10^{-9}$ \AA$^{-3}$ for both solubilities at the chosen pressure. The numerical output gives further digits.

Both diffusivities are $10^{13}e^{-1.0/0.08}=3.727\times10^7$ \AA$^2$/s. The partition ratio is $K=e^{0.2/0.08}=12.18$, so
\begin{equation}
\ell_f=12.182\times30=365.5\ \text{\AA},\qquad
\ell_r=\frac{3.727\times10^7}{2.511\times10^5}=148.4\ \text{\AA}.
\end{equation}
Per unit thickness the film resists twelve times as strongly as silica, purely because it dissolves less oxygen. With $C^*=2.865\times10^{-10}$ \AA$^{-3}$,
\begin{equation}
B=\frac{2(3.727\times10^7)(2.865\times10^{-10})}{0.02}
=1.068\ \text{\AA}^2/\text{s}.
\end{equation}
The total fixed length is $\ell=513.89$ \AA, and after 3600 s
\begin{equation}
x=\sqrt{518.89^2+1.0677\times3600}-513.89=8.69\ \text{\AA},
\end{equation}
or 16.42 bohr. Without the film the result is 17.05 \AA. The film thus reduces the growth from 12.05 to 3.69 \AA.

At the start the film holds 70.4\% of the resistance, the reaction 28.6\% and the silica 1.0\%. The growing layer hardly slows its own growth: by \eqref{eq:linear}, the linear estimate exceeds the true growth by $3.69^2/(2\times518.9)=0.013$ \AA, about 0.4\% of that growth. Doubling the film to 60 \AA{} leaves a growth of 2.17 \AA, more than half of 3.69 \AA, mainly because the reaction resistance is not doubled; the silica, which is not doubled either, adds a small part.

Equation \eqref{eq:E} gives
\begin{equation}
E_{\rm app}=0.704(1.3)+0.010(1.1)+0.286(1.5)=1.36\ \text{eV},
\end{equation}
in agreement with a numerical derivative of the rate. This is neither the film's permeation energy, 1.3 eV, nor the reaction value, 1.5 eV. A single measured slope therefore does not identify the limiting step.

Here $C^*/N$ is about $1.4\times10^{-8}$ and the film diffusion time $L^2/D_f$ about $2\times10^{-5}$ s, so steady profiles are well justified within the model. A weaker point is the use of continuum diffusion and a constant $k$ in silica only a few angstrom thick. There $D_s$ and $k$ are effective parameters, and values fitted in a narrow range of thickness need not hold outside it. In particular, dry oxidation of bare silicon starts faster than the linear-parabolic law predicts with constants taken from thick oxide.

\section{When the resistance is not fixed}

Suppose that O$_2$ dissociates at both faces of the film and crosses it as neutral atoms, with local equilibrium at each face. Equilibrium between O$_2$ and two O atoms makes the atomic concentration proportional to the square root of the O$_2$ activity. In silica, $C$ is proportional to that activity, so the atomic concentration at the lower face is $y=\sqrt{C_1/C^*}$ times its value $C_O^*$ at the gas side. Two atoms count as one molecule, hence
\begin{equation}
J=\frac{D_O}{2L}C_O^*(1-y)=J_m(1-y),\qquad
J_m=\frac{D_OC_O^*}{2L},
\label{eq:atoms}
\end{equation}
where $D_O$ is the atomic diffusivity. The resistance, defined as in \eqref{eq:film}, is
\begin{equation}
\frac{C^*-C_1}{J}=\frac{C^*(1-y^2)}{J_m(1-y)}
=\frac{C^*}{J_m}(1+y).
\end{equation}
It depends on the flux through $y$. Since $0<y<1$ during growth, it lies between $C^*/J_m$ and twice that value. A larger resistance means a smaller rate at every $x$ and a longer time $N\int dx/J$ to reach a given thickness. The growth curve therefore lies between two curves of the form \eqref{eq:law}, one for each bound.

The pressure dependence also changes. With $C_e=0$, the silica and the reaction give $J=C^*y^2/r$, where $r=x/D_s+1/k$. At fixed $x$ and gas pressure $p$, $C^*\propto p$ and $J_m\propto p^{1/2}$. Let $q=d\ln J/d\ln p$ and $\eta=d\ln y/d\ln p$. The two expressions for $J$ give
\begin{equation}
q=1+2\eta,\qquad q=\frac12-\frac{y\,\eta}{1-y}.
\end{equation}
Insert $\eta=(q-1)/2$ in the second and multiply by $2(1-y)$:
\begin{equation}
2(1-y)q=(1-y)-y(q-1)
\;\Rightarrow\; q=\frac{1}{2-y}.
\end{equation}
The exponent runs from $1/2$, when the film controls the rate, to 1, when its resistance is negligible. For molecular transport with $C_e=0$ it is 1 throughout.

For comparison, give this film $C^*/J_m$ equal to the earlier $R_f$. Equating the two expressions for $J$ gives $(R_f/r)y^2+y-1=0$. Initially $R_f/r=\ell_f/(x_0+\ell_r)=365.5/153.4=2.38$, whose positive root is $y=0.471$. The resistance is 1.47 times its lower bound and the pressure exponent is 0.65. After one hour the silica measures 7.77 \AA, between the bounds 7.17 and 8.69 \AA. If the growth rate, compared at equal $x$, has a measured exponent clearly below 1, this is a warning that \eqref{eq:law} may not apply, but it does not by itself point to the film. A surface reaction of order below one also lowers the exponent, even on bare silicon, so a bare sample is needed for comparison. The thickness reached in a fixed time does not give the same warning: at long times it approaches $\sqrt{Bt}\propto p^{1/2}$ even when the resistance is fixed.

Both cases treated here let only O$_2$ cross the silica, so the film can only slow the growth. If atomic oxygen from the film does not recombine but crosses the silica as a second oxidant, a parallel path opens, and a permeable film can then give faster growth than bare silicon; this model does not cover that case. Charged oxygen in an electric field, a film that crystallises during the anneal, or silicate formation can also make the film's resistance depend on flux or time. The growth law \eqref{eq:law}, which was integrated with $R_f$ constant, then no longer holds.

\section*{Computed results}
\begin{verbatim}
Temperature T: 0.08 eV
Film thickness L: 30.0 angstrom
Initial silica x0: 5.0 angstrom
Oxidation time: 3600 s
Bound O2 density N: 0.020 angstrom^-3
Diffusion prefactor, both layers: 1.0e+13 angstrom^2/s
Reaction prefactor: 1.0e+13 angstrom/s
Solubility prefactor, both layers: 1.0e-09 angstrom^-3
Barriers Qs, Qf, Qr: 1.0, 1.0, 1.4 eV
Solution energies Es, Ef: 0.1, 0.3 eV
Diffusivity Ds: 3.7267e+07 angstrom^2/s
Diffusivity Df: 3.7267e+07 angstrom^2/s
Partition ratio K: 12.182
Reaction velocity k: 2.5110e+05 angstrom/s
Concentration Cstar: 2.8650e-10 angstrom^-3
Ratio Cstar/N: 1.433e-08
Film diffusion time L^2/Df: 2.415e-05 s
Film resistance K L/Df: 9.8071e-06 s/angstrom
Reaction length Ds/k: 148.41 angstrom
Film-equivalent silica ell_f: 365.47 angstrom
Total fixed length ell: 513.89 angstrom
Parabolic coefficient B: 1.0677 angstrom^2/s
Linear-term length A with film: 1027.78 angstrom
Linear-term length A without film: 296.83 angstrom
Initial resistance share, film: 70.43 percent
Initial resistance share, silica: 0.96 percent
Initial resistance share, reaction: 28.60 percent
Initial growth rate with film: 1.0288e-03 angstrom/s
Final silica with film: 8.691 angstrom
Final silica with film, converted: 16.423 bohr
Final silica by numerical integration: 8.691 angstrom
Final silica without film: 17.054 angstrom
Growth with film: 3.691 angstrom
Growth without film: 12.054 angstrom
Excess of linear estimate: 0.0131 angstrom
Final silica for L = 15 angstrom: 10.669 angstrom
Final silica for L = 60 angstrom: 7.171 angstrom
Apparent activation energy, formula: 1.3553 eV
Apparent activation energy, numerical: 1.3553 eV
Dissociated film, initial y: 0.4712
Dissociated film, resistance/(Cstar/Jm): 1.4712
Dissociated film, final silica: 7.773 angstrom
Final silica with doubled film resistance: 7.171 angstrom
Dissociated film, pressure exponent: 0.6541
Moving-boundary test, law: 1.731099 model lengths
Lag at Cstar/N = 0.004: 0.002020 model lengths
Lag at Cstar/N = 0.002: 0.001011 model lengths
Moving-boundary extrapolation: 1.731097 model lengths
Long-time film deficit: 0.99987 model lengths
\end{verbatim}
